# Constant Normal Extension of Front Speed Preserves Signed Distance

## 1. A circle, and two ways to move its neighbourhood

A circular reaction front has radius $R(t)$ and initial radius $R_0$. Its signed distance is $d=r-R$, negative inside. The front moves with normal speed $V=R'(t)$, counted positive outward; a shrinking core has $V<0$.

The level-set method stores the front as the zero set of a function $\phi(\mathbf x,t)$ that increases outward. It moves every level set, not the front alone, so it needs a speed $F(\mathbf x,t)$ off the front. A point riding on a level set with normal speed $F$ has velocity $\mathbf x'=F\nabla\phi/|\nabla\phi|$. Since $\phi$ does not change at that point,

$$0=\phi_t+\nabla\phi\cdot\mathbf x'=\phi_t+F|\nabla\phi| .\tag{1}$$

On the front, $F$ must equal $V$. Elsewhere we have to choose it. Start from $\phi=r-R_0$ and try two choices.

**Constant along normals.** The normals of a circle are radii, so $F(r,t)=V(t)$. The function $\phi=r-R(t)$ has $\phi_t=-V$ and $|\nabla\phi|=1$, and therefore satisfies (1). Every level circle moves by the same amount, and $\phi$ remains the distance wherever these circles arrive. For a growing front that means $r>R-R_0$; no initial level circle reaches points nearer the centre.

**Speed continued as a diffusive flux.** A steady radial flux in the plane falls as $1/r$, which suggests $F=VR/r$. This also equals $V$ at $r=R$. A level circle now obeys

$$r'=\frac{RR'}{r}\quad\Rightarrow\quad rr'=RR'\quad\Rightarrow\quad r^2-R^2=r_0^2-R_0^2 ,$$

where $r_0$ is its initial radius. It carries the value $\phi=r_0-R_0$, so

$$\phi=\sqrt{r^2-R^2+R_0^2}-R_0,\qquad
\phi_r=\frac{r}{\sqrt{r^2-R^2+R_0^2}},\qquad
\phi_r\big|_{r=R}=\frac{R}{R_0}.\tag{2}$$

For a growing front, (2) applies only where $r^2>R^2-R_0^2$, the region reached by the initial level circles. The zero level is still at $r=R$, as it should be, but the slope there is no longer one. When the front has hardly moved, $R/R_0\to1$. The slope also tends to one for a nearly flat front, $R_0\to\infty$ at fixed displacement, because a planar steady flux does not vary with depth. The damage in this example comes from the variation of $F$ along the normal. The next task is to see whether that holds for any shape.

## 2. The general statement and its conditions

Let $\Gamma(t)$ be a smooth, closed front with outward unit normal $\mathbf n$ and smooth normal speed $f$, which may vary along the front and with time. Consider a tube $|d|<\delta$ in which, throughout the time interval, each point $\mathbf x$ has one closest front point $P(\mathbf x,t)$ and $d$ is smooth. Define

$$F(\mathbf x,t)=f(P(\mathbf x,t),t).\tag{3}$$

The claim is that if $\phi$ is a smooth solution of (1) in the tube, with nonzero gradient and with $\phi=d$ at $t=0$, then $\phi=d$ there at all times in the interval. In particular $|\nabla\phi|=1$. "Constant" refers to position along a normal at one instant.

## 3. Geometry of the distance field

Every point of the tube can be written $\mathbf x=P+d\,\mathbf n(P,t)$. Moving along the normal changes $d$ at unit rate, so $\mathbf n\cdot\nabla d=1$. On the other hand, $d$ cannot change by more than the length of a displacement. For two points on one side of the front this is the triangle inequality. For points on opposite sides, the segment joining them crosses the front, and its two pieces are at least as long as the two distances. Hence $|\nabla d|\le1$. A vector of length at most one whose component along $\mathbf n$ is one must be $\mathbf n$ itself:

$$\nabla d=\mathbf n(P,t),\qquad |\nabla d|^2=1.\tag{4}$$

How wide may the tube be? In the plane, let $s$ be arc length on the front, $\boldsymbol\tau$ the tangent, and $\kappa$ the curvature, positive for a circle. Then $\mathbf n_s=\kappa\boldsymbol\tau$. At fixed distance $\sigma$,

$$\frac{\partial}{\partial s}\left[\mathbf X(s)+\sigma\mathbf n(s)\right]=(1+\kappa\sigma)\boldsymbol\tau .$$

Neighbouring normals meet where $1+\kappa\sigma=0$. The condition $\delta\max|\kappa|<1$ keeps this out of the tube; separately, no other part of the front may come within reach. The normal turns by $\kappa\,ds$ over a length $(1+\kappa d)\,ds$ and does not turn along itself, so its divergence is

$$\Delta d=\frac{\kappa}{1+\kappa d}.\tag{5}$$

For the circle $\kappa=1/R$ and $d=r-R$, which gives $\Delta d=1/r$, as it must.

## 4. The distance field solves the level-set equation

Differentiate (4) with respect to time:

$$2\nabla d\cdot\nabla d_t=0 .$$

So $d_t$ is constant along each normal, and its value on the front fixes it everywhere. A point $\mathbf x_\Gamma(t)$ that stays on the front has $d(\mathbf x_\Gamma,t)=0$ and $\mathbf x_\Gamma'\cdot\mathbf n=f$. Therefore

$$0=d_t+\nabla d\cdot\mathbf x_\Gamma'=d_t+f .$$

Carrying this value along the normal gives, in the whole tube,

$$d_t(\mathbf x,t)=-f(P,t)=-F(\mathbf x,t).$$

Because $|\nabla d|=1$, this is the same as

$$d_t+F|\nabla d|=0 .\tag{6}$$

The circle is recovered with $d_t=-R'$.

A non-circular front tests these identities. In dimensionless polar form take

$$\rho(s,t)=1+0.08\cos3s+t\left[1+0.3\cos(3s+1)\right],$$

with $s$ now the polar angle. At $t=0.1$, at 60 random points with $|d|\le0.2$, finite differences of $d$ reproduce $\nabla d=\mathbf n$ to $9\times10^{-9}$ and $d_t=-F$ to $3\times10^{-9}$. Equation (5) holds to $1.4\times10^{-7}$. The speed is far from uniform: $|\nabla F|$ reaches 1.00 at these points, while its component along the normal is at most $3\times10^{-8}$, which is differencing error.

## 5. Why the computed function must be that distance

Both $\phi$ and $d$ solve the same equation from the same initial data. It remains to show that there is room for one smooth solution. Follow $\phi$ along the curve

$$\mathbf x'=F\frac{\mathbf p}{|\mathbf p|},\qquad \mathbf p(t)=\nabla\phi(\mathbf x(t),t).\tag{7}$$

With subscripts for space derivatives and summation over $j$, the derivative of (1) with respect to $x_i$ is

$$\phi_{it}=-F_i|\mathbf p|-F\frac{\phi_{ij}p_j}{|\mathbf p|} .$$

Along the curve,

$$p_i'=\phi_{it}+\phi_{ij}x_j'
=-F_i|\mathbf p|-F\frac{\phi_{ij}p_j}{|\mathbf p|}+F\frac{\phi_{ij}p_j}{|\mathbf p|}
=-F_i|\mathbf p| .$$

The second derivatives cancel. What is left is a closed set of ordinary differential equations:

$$\mathbf x'=F\frac{\mathbf p}{|\mathbf p|},\qquad
\mathbf p'=-|\mathbf p|\nabla F,\qquad
\phi'=\phi_t+\mathbf p\cdot\mathbf x'=-F|\mathbf p|+F|\mathbf p|=0.\tag{8}$$

The same calculation applies to $d$, since $d$ obeys (6). Its curves satisfy $\mathbf x'=F\nabla d$, and $d$ is constant on them.

Now choose any point $\mathbf x$ of the tube at time $t$ and follow the curve of $d$ backward. Since $d$ is conserved, the curve cannot leave through $|d|=\delta$; since the front is closed, there is no other edge. It arrives at some $\mathbf x_0$ in the initial tube. There $\phi$ and $d$ have equal values and equal gradients. For smooth $F$ and $\mathbf p\ne0$, system (8) has one solution from given initial data, so the curves of $\phi$ and $d$ from $\mathbf x_0$ coincide. Each function keeps its initial value, and

$$\phi(\mathbf x,t)=\phi(\mathbf x_0,0)=d(\mathbf x_0,0)=d(\mathbf x,t).$$

This proves the claim. At the 60 points above, the numerical drift rate of $d$ along $\mathbf x'=F\nabla d$ is at most $3\times10^{-9}$, and $(\nabla d)'=-\nabla F$ holds to $4\times10^{-8}$. The normals do turn when the speed varies along the front; their length does not change.

## 6. What another extension does to the slope

The second equation in (8) did not use (3), so it holds for any smooth extension. Let $g=|\mathbf p|=|\nabla\phi|$. Then

$$g'=\frac{\mathbf p\cdot\mathbf p'}{|\mathbf p|}=-\nabla F\cdot\nabla\phi .\tag{9}$$

If $g$ starts at one, it stays at one along a curve exactly when the right side vanishes throughout the motion. Writing $\boldsymbol\nu=\nabla\phi/g$, we can also integrate:

$$g(t)=\exp\left[-\int_0^t\boldsymbol\nu\cdot\nabla F\,dt'\right].$$

Thus a speed that increases outward spreads the level sets and lowers the slope; one that decreases outward crowds them and raises the slope.

Return to the flux extension of Section 1. At the front, $\partial F/\partial r=-VR/r^2=-V/R$. Equation (9) gives $g'/g=V/R=R'/R$, hence $g=R/R_0$, in agreement with (2). For a shrinking core $V<0$, so the algebraic speed $F$ increases outward and the slope falls.

In a calculation the extension may be built from $\phi$ itself, by imposing $\nabla F\cdot\nabla\phi=0$. Equation (9) then gives $|\nabla\phi|=1$ directly. Differentiating $|\nabla\phi|^2=1$ in space shows that $\nabla\phi$ does not turn along its own direction, so its field lines are straight. They leave the front along $\mathbf n$, and $\phi$ grows on them at unit rate from zero. Again $\phi=d$ in the tube.

The full equation was also solved on a polar grid for the non-circular front, from $t=0$ to $0.2$. At each time, $F$ came from the closest point of the prescribed front. This tests the evolution law, but not the errors of an extension reconstructed from $\phi$. Results are taken in $|d|<0.1$, where $\max|\kappa|$ times the half-width is 0.154, safely below one.

- With the normal extension, the largest $|\phi-d|$ is $1.5\times10^{-5}$ on a $46\times48$ mesh and $2.3\times10^{-6}$ on a $91\times96$ mesh, with the time step held fixed.
- The largest departure of $|\nabla\phi|$ from one falls from $2.4\times10^{-4}$ to $2.6\times10^{-5}$.
- If the front speed is instead held constant along polar rays, the departure on the finer mesh is $4.6\times10^{-2}$. Rays from the origin are not normals of this front.

A separate comparison on the finer mesh used distances to densely spaced front markers, found by direct search. They agree with $|\phi|$ to $7\times10^{-6}$ at the sampled points. The ray extension still places the zero level correctly, because its $F$ equals $f$ on the front; on the grid, $\phi$ and $d$ have the same sign at all band points with $|d|>0.005$. Away from the front, however, $|\phi-d|$ reaches about $4\times10^{-3}$ within the band. A correct front position is therefore no evidence of a correct distance.

## 7. A silicon pillar in steam

Consider a round silicon pillar of initial radius $R_0=1000$ nm, oxidized for 1 h at 1373 K (1100 °C). Oxidant diffuses inward through an oxide annulus, from the outer radius $b$ to the silicon at $R$.

Let $c^*$ be the oxidant concentration at $b$, $D$ its diffusivity, $k$ the reaction constant, and $N$ the oxidant consumed per unit volume of oxide. If the inward flux at the silicon is $J$, quasi-steady conservation makes it $JR/r$ at radius $r$. Integrating $D\,dc/dr=JR/r$ gives

$$c^*-c_R=\frac{JR}{D}\ln\frac bR .$$

The reaction condition $J=kc_R$ removes $c_R$:

$$J=\frac{c^*}{1/k+(R/D)\ln(b/R)} .$$

Oxide volume is produced at rate $J/N$ per unit area. One volume of silicon makes $\gamma$ volumes of oxide, so silicon recedes at $w=J/(\gamma N)$. With $B=2Dc^*/N$ and $A=2D/k$,

$$R'=-w,\qquad w=\frac{B}{\gamma\left[A+2R\ln(b/R)\right]},\qquad
b^2=R^2+\gamma(R_0^2-R^2).\tag{10}$$

The last relation is the volume balance per unit length of pillar. For a large radius and oxide thickness $X=b-R$, $R\ln(1+X/R)\to X$, and the planar linear-parabolic law follows.

Take $B=5.0\times10^5$ nm²/h, $B/A=3000$ nm/h and $\gamma=2.25$, so $A=166.7$ nm. The initial speed is $3000/2.25=1333$ nm/h. Integrating (10) for one hour gives $R=676.7$ nm. Then

$$b=\sqrt{676.7^2+2.25\,(1000^2-676.7^2)}=1295.2\ \text{nm},$$

and the oxide thickness is $b-R=618.5$ nm. The final speed is 212.6 nm/h; a discretized solution of the annular diffusion problem gives the same value.

The normal extension uses $F=-w(t)$ at every radius. Then $\phi(b)=b-R=618.5$ nm, the true thickness. The flux extension uses $F=-wR/r$, continued by the same formula beyond the oxide, where it no longer represents a physical flux. Equation (2) now gives

$$\phi_r(R)=\frac{676.7}{1000}=0.677,$$

$$\phi(b)=\sqrt{1295.2^2-676.7^2+1000^2}-1000=489.9\ \text{nm}.$$

Reading this as a thickness is wrong by $-129$ nm, or $-21\%$ of the true thickness. A radial grid solution gives the same reading, with a slope of 0.6766 at a spacing of 20 nm and 0.6767 at 10 nm. The front itself is not displaced appreciably: $\phi$ there is 0.007 nm on the finer grid.

The slope matters also when a surface reaction is spread over a thin band $|\phi|<\epsilon$. Near the front $\phi\approx(R/R_0)(r-R)$, so the band has physical half-width $\epsilon R_0/R=1.48\,\epsilon$. With the normal extension it stays $\epsilon$.

**Beside a real pillar.** The rate constants are rough typical values for steam near this temperature, not a fit to an experiment. Silicon faces oxidize at different linear rates. Raising that rate by a rough factor 1.4 around the whole rim shifts the final radius by $-15$ nm; a real rim would become non-circular. Stress is less certain. New oxide is pushed outward with velocity $u=C/r$, where $C=(\gamma-1)wR$. For viscosity $\eta$, the radial stress obeys

$$\frac{d\sigma}{dr}=\frac{2\eta(u/r-u')}{r}=\frac{4\eta C}{r^3}.$$

With $\sigma(b)=0$, integration gives $\sigma(R)=-2\eta C(1/R^2-1/b^2)$, and $p=2\eta u'-\sigma=-2\eta C/b^2$. For a rough $\eta=10^{12}$ Pa s these are finally $-159$ and $-60$ MPa: compression normal to the silicon, but negative pressure in the oxide. I multiply $k$ by $e^{\sigma(R)V_k/k_BT}$ and $D$ by $e^{-pV_D/k_BT}$, with rough activation volumes $V_k=12.5$ and $V_D=75$ Å$^3$ and stresses from the unstressed speed. The separate shifts are $+4$ nm and $-67$ nm. The second is the largest of these three corrections, and it accelerates oxidation. It is also doubtful. It raises the oxide to 726 nm, above the 629 nm that the same constants give on flat silicon, whereas oxide measured on convex silicon cylinders is thinner than on flat wafers. The factor on $D$ starts at 39; if the gain under tension is capped at 1.2, the shift is only $-31$ nm. Computing the stress from the accelerated speed instead enlarges the shift to about $-97$ nm and lowers the flux-extension slope to 0.58. Moreover, the oxide pressure in the viscous estimate with the unstressed speed starts at $-926$ MPa, too large for a first correction to be trusted. The constant viscosity is a further limit: the final shear stress at the silicon, $2\eta C/R^2$, is 218 MPa, and oxide may thin under such a load. With an Eyring law, in which viscosity falls with shear stress on a scale of 50 to 200 MPa and the pressure entering $D$ varies across the oxide, the $-67$ nm shift shrinks to between $-37$ and $-59$ nm. With orientation, stress on $k$ and stress on $D$ taken one at a time, at constant viscosity and with stresses from the unstressed speed, the flux-extension slope becomes 0.66, 0.68 or 0.61 instead of 0.68. The assumed ratio of dissolved to consumed oxidant, $7\times10^{-4}$, supports the quasi-steady treatment. Gas-side resistance was not sized. These effects alter the front's motion; they do not alter the result of Section 5 while its smoothness conditions hold.

## 8. Where the distance field stops being smooth

For the pillar, $d=r-R$ has a conical point at $r=0$. A tube of fixed half-width kept for the whole hour must therefore satisfy $\delta\le676.7$ nm, the smallest radius reached.

A second limit needs no curvature. Let a slab occupy $a_1(t)<x<a_2(t)$. Inside it,

$$d=\max(a_1-x,\;x-a_2),$$

and the two branches meet at $x_m=(a_1+a_2)/2$. To the left $d_x=-1$; to the right $d_x=+1$. The outward speeds are $f_1=-a_1'$ and $f_2=a_2'$, so $d_t=-f_1$ on the left and $-f_2$ on the right. Equation (6) holds on each side, but the gradient jumps at $x_m$, and $F$ jumps too if $f_1\ne f_2$. At this ridge $\nabla d$ has no single value, so the smoothness used in Section 5 fails, and the proof makes no statement across it. Tubes around the two faces remain valid while each stays on its own side of $x_m$. When the faces meet, no such tube is left.

The numerical output below lists most of the values; the self-consistent, capped and Eyring stress estimates, the shear stress, the planar and stress-corrected oxide thicknesses of Section 7 and the ray-extension distance error are not among them.

## Computed values

```
TEST FRONT (dimensionless)
largest error of grad d = n: 8.8e-09
largest error of d_t = -F off the front: 2.8e-09
largest |n.grad F|: 2.6e-08; largest |grad F|: 1.00
drift rate of d along x' = F grad d: 3.1e-09
error of (grad d)' = -grad F: 3.6e-08
error of Laplacian = kappa/(1+kappa d): 1.4e-07
end time: 0.2; band half-width: 0.1; max|kappa|*half-width: 0.154
max|phi-d|, mesh 46x48: 1.54e-05; mesh 91x96: 2.31e-06
max| |phi| - marker distance |: 7.02e-06
max||grad phi|-1|, normal extension, 46x48: 2.43e-04; 91x96: 2.63e-05
max||grad phi|-1|, ray extension, 91x96: 4.55e-02
SILICON PILLAR IN STEAM (rough typical inputs)
initial radius: 1000 nm; time: 1 h; temperature: 1373 K
B: 5.00e+05 nm^2/h; B/A: 3000 nm/h; A: 166.7 nm
volume ratio gamma: 2.25
initial recession speed: 1333 nm/h
final recession speed: 212.6 nm/h; diffusion solve: 212.6 nm/h
final silicon radius R: 676.7 nm; outer oxide radius b: 1295.2 nm
true oxide thickness b-R: 618.5 nm
flux extension, slope at front R/R0: 0.6767
  same from grid, 20 nm: 0.6766; 10 nm: 0.6767
  phi at the front from grid, 10 nm: 0.007 nm
flux extension, thickness read as phi(b): 489.9 nm
  same from grid, 20 nm: 489.9 nm; 10 nm: 489.9 nm
thickness error: -128.7 nm = -20.8 %
widening of a thin smeared interface, R0/R: 1.478
NEGLECTED EFFECTS (shift of final radius)
linear rate times 1.4 (orientation): -15.3 nm
viscosity: 1e+12 Pa s; activation volumes: 12.5, 75 A^3
final normal stress at silicon: -159 MPa; oxide pressure: -60 MPa
initial oxide pressure in the viscous estimate: -926 MPa
stress on reaction: +4.0 nm; stress on diffusion: -67.0 nm
slope R/R0 with these shifts: 0.661, 0.681, 0.610
quasi-steady ratio (dissolved/consumed oxidant): 6.8e-04
```
